# How much resistance does an interface add to a 10 nm via?: verification in Python

```python
# RESULT UNDER TEST: an interface of specific resistance r_c = 1e-15 ohm m^2
# adds r_c/A = 10 ohm to a 10 nm square via, the resistance of a column of
# bulk-resistivity copper of length r_c/rho, roughly 60 nm.
# Symbols: A via area, rho bulk resistivity, k_F Fermi wavenumber,
# mfp mean free path, r_S ballistic specific resistance, T transmission.
# Lengths in nm, resistances in ohm, unless a name ends in _au (atomic units).
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

width = 10.0
r_c = 1e-15 * 1e18                 # ohm nm^2
rho = 17.0                         # ohm nm, rough room-temperature copper
lattice = 0.361                    # nm, rough copper cubic cell edge
area = width**2
R_interface = r_c / area
L_equiv = r_c / rho


def link_resistance(r_spec, via_height=20.0, h=0.5):
    """Lower line, via, upper line; all 10 nm deep, so the flow is planar.
    Finite volumes with an interface sheet at the via bottom."""
    n = lambda length: int(round(length / h))
    metal = np.zeros((n(40 + via_height), n(90)), dtype=bool)
    metal[:n(20), :n(50)] = True
    metal[n(20):n(20 + via_height), n(40):n(50)] = True
    metal[n(20 + via_height):, n(40):] = True
    index = -np.ones(metal.shape, dtype=int)
    index[metal] = np.arange(metal.sum())
    size = metal.sum()
    g_cell = width / rho
    diagonal = np.zeros(size)
    rows, cols, vals = [], [], []

    def connect(a, b, g):
        keep = (a >= 0) & (b >= 0)
        a, b, g = a[keep], b[keep], g[keep]
        np.add.at(diagonal, a, g)
        np.add.at(diagonal, b, g)
        rows.extend([a, b])
        cols.extend([b, a])
        vals.extend([-g, -g])

    a, b = index[:, :-1], index[:, 1:]
    connect(a, b, np.full(a.shape, g_cell))
    a, b = index[:-1, :], index[1:, :]
    g_vertical = np.full(a.shape, g_cell)
    g_vertical[n(20) - 1, :] = 1 / (1 / g_cell + r_spec / (h * width))
    connect(a, b, g_vertical)
    ground = index[:n(20), 0]
    source = index[n(20 + via_height):, -1]
    g_end = 2 * g_cell
    diagonal[ground] += g_end
    diagonal[source] += g_end
    rhs = np.zeros(size)
    rhs[source] = g_end            # source electrode at 1 volt
    rows.append(np.arange(size))
    cols.append(np.arange(size))
    vals.append(diagonal)
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(size, size)).tocsc()
    potential = spsolve(matrix, rhs)
    current_in = g_end * np.sum(1 - potential[source])
    current_out = g_end * np.sum(potential[ground])
    assert abs(current_in / current_out - 1) < 1e-6
    return 1 / current_out


# Added resistance from the solved flow, with its two variational bounds
R_plain = link_resistance(0.0)
added = link_resistance(r_c) - R_plain
r_large = 1000 * r_c
crowding_limit = link_resistance(r_large) - r_large / area - R_plain
assert R_interface - 1e-6 <= added <= R_interface + crowding_limit + 1e-5
assert abs(added / R_interface - 1) < 0.05
added_coarse = link_resistance(r_c, h=1.0) - link_resistance(0.0, h=1.0)
assert abs(added - added_coarse) < 0.05      # grid error at the sharp corner
r_weak = r_c / 100
added_weak = link_resistance(r_weak) - R_plain
ratio_main = added / R_interface
ratio_weak = added_weak / (r_weak / area)
assert ratio_weak > ratio_main               # crowding matters more here
# The same via made 60 nm taller
extra_height = 60.0
added_column = link_resistance(0.0, via_height=20 + extra_height) - R_plain
assert abs(added_column - rho * extra_height / area) < 0.005
assert abs(added_column / added - 1) < 0.05

# Ballistic scale of specific resistance, free electrons, one per atom
bohr = const.physical_constants["Bohr radius"][0] * 1e9
ohm_au = const.hbar / const.e**2
k_F = (3 * np.pi**2 * 4 / lattice**3) ** (1 / 3)
k_au = k_F * bohr
r_S = 4 * np.pi**2 / k_au**2 * ohm_au * bohr**2
numbers = np.arange(1, int(k_F * width / np.pi) + 2)
modes = int(np.sum(numbers[:, None]**2 + numbers[None, :]**2
                   < (k_F * width / np.pi)**2))
modes_area = k_F**2 * area / (4 * np.pi)
modes_edge = k_F * 4 * width / (4 * np.pi)
assert abs(modes - (modes_area - modes_edge)) < 15   # lattice-count scatter
R_counted = const.h / (2 * const.e**2) / modes
assert abs(R_counted / (r_S / area) - 1) < 0.05      # edge modes missing

# Bulk conductivity as a thermal integral over k space, trial path 100 bohr
path_au = 100.0
hartree = const.physical_constants["Hartree energy"][0]
kT_au = const.k * 300 / hartree
k = np.linspace(0.8 * k_au, 1.2 * k_au, 8001)
minus_df = 1 / (4 * kT_au * np.cosh((k**2 - k_au**2) / (4 * kT_au))**2)
cosines, weights = np.polynomial.legendre.leggauss(8)
integrand = np.zeros_like(k)
for c, wt in zip(cosines, weights):
    integrand += wt * (k * c)**2 * (path_au / k) * minus_df * 2*np.pi * k**2
sigma_integral = 2 / (2*np.pi)**3 * np.sum(
    (integrand[1:] + integrand[:-1]) / 2 * np.diff(k))
assert abs(sigma_integral / (k_au**2 * path_au / (3*np.pi**2)) - 1) < 1e-3
rho_au = rho / (ohm_au * bohr)
mfp = 3 * np.pi**2 / (k_au**2 * rho_au) * bohr

# Series addition of (1-T)/T, tested by summing all bounces explicitly
stack = [0.47, 0.8, 0.25, 0.6]
T_total = stack[0]
for t in stack[1:]:
    bounces = np.arange(3000)
    T_total = np.sum(T_total * t * ((1 - T_total) * (1 - t))**bounces)
assert abs((1 - T_total) / T_total - sum((1 - t) / t for t in stack)) < 1e-9
T_interface = 1 / (1 + r_c / r_S)

# Narrow copper with diffuse walls: quadrature against random free flights
m = 60
mid = (np.arange(m) + 0.5) / m
x = (width * mid)[:, None, None]
y = (width * mid)[None, :, None]
phi = (np.pi / 2 * mid)[None, None, :]
wall = np.minimum(x / np.cos(phi), y / np.sin(phi))
nodes, weights = np.polynomial.legendre.leggauss(60)
sigma_ratio = 0.0
for node, wt in zip(nodes, weights):
    theta = np.pi / 4 * (node + 1)
    survive = np.mean(1 - np.exp(-wall / (mfp * np.sin(theta))))
    sigma_ratio += (3 * np.pi / 4 * wt * np.sin(theta)
                    * np.cos(theta)**2 * survive)
rng = np.random.default_rng(7)
count = 2_000_000
cos_t = rng.random(count)
sin_t = np.sqrt(1 - cos_t**2)
angle = rng.random(count) * np.pi / 2
to_wall = np.minimum(width * rng.random(count) / np.cos(angle),
                     width * rng.random(count) / np.sin(angle)) / sin_t
flight = np.minimum(rng.exponential(mfp, count), to_wall)
sigma_random = np.mean(3 * cos_t**2 * flight / mfp)
assert abs(sigma_random / sigma_ratio - 1) < 0.01    # sampling noise
rho_wire = rho / sigma_ratio
L_wire = r_c / rho_wire

# Other neglected effects, sized for the same via
liner = 1.0
R_lined = r_c / (width - 2 * liner)**2
barrier_thickness, barrier_rho = 2.0, 2000.0
R_barrier = barrier_thickness * barrier_rho / area
T_room, T_use, temp_coeff = 293.0, 373.0, 0.0039
rho_hot = rho * (1 + temp_coeff * (T_use - T_room))
current = 10e-6
drop_mV = current * R_interface * 1e3
thermal_mV = const.k * T_room / const.e * 1e3
density = current / (area * 1e-14) / 1e6
assert abs(R_interface - 10) < 1e-9
assert abs(L_equiv / 60 - 1) < 0.05
assert drop_mV < 0.05 * thermal_mV


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("via width", width, "nm")
show("via area", area, "nm^2")
show("interface specific resistance", r_c, "ohm nm^2")
show("bulk copper resistivity (rough)", rho, "ohm nm")
show("interface resistance r_c/A", R_interface, "ohm")
show("equivalent bulk copper length", L_equiv, "nm", 3)
show("bulk copper, 20 nm via alone", rho * 20 / area, "ohm", 3)
show("solved link without interface", R_plain, "ohm")
show("solved added resistance, interface", added, "ohm")
show("same on 1 nm grid", added_coarse, "ohm")
show("upper bound on crowding excess (higher on finer grids)", crowding_limit, "ohm", 3)
show("solved added resistance, 60 nm more via", added_column, "ohm")
show("added/(r_c/A), main interface", ratio_main)
show("weak interface specific resistance", r_weak, "ohm nm^2")
show("added/(r_c/A), weak interface (higher on finer grids)", ratio_weak, "", 3)
show("copper cell edge (rough)", lattice, "nm", 3)
show("Fermi wavenumber", k_F, "1/nm")
show("Fermi wavenumber", k_au, "1/bohr")
show("ballistic specific resistance r_S", r_S, "ohm nm^2", 3)
show("modes by area formula", modes_area)
show("perimeter correction to modes", modes_edge, "", 3)
print("modes counted:", modes)
show("ballistic resistance, area formula", r_S / area, "ohm", 3)
show("ballistic resistance, counted modes", R_counted, "ohm", 3)
show("mean free path from resistivity", mfp, "nm", 3)
show("r_S/rho = 4/3 mean free path", r_S / rho, "nm", 3)
show("r_c/r_S", r_c / r_S, "", 3)
show("interface transmission", T_interface, "", 3)
show("narrow/bulk conductivity, quadrature", sigma_ratio, "", 3)
show("narrow/bulk conductivity, random flights", sigma_random, "", 3)
show("narrow copper resistivity", rho_wire, "ohm nm", 3)
show("equivalent narrow copper length", L_wire, "nm", 3)
show("liner thickness per side", liner, "nm")
show("interface resistance with liner", R_lined, "ohm", 3)
show("barrier film thickness", barrier_thickness, "nm")
show("barrier film resistivity (rough)", barrier_rho, "ohm nm")
show("barrier film resistance", R_barrier, "ohm", 3)
show("room temperature", T_room, "K")
show("temperature of use", T_use, "K")
show("temperature coefficient (rough)", temp_coeff, "1/K", 2)
show("bulk copper resistivity in use", rho_hot, "ohm nm", 3)
show("equivalent bulk length in use", r_c / rho_hot, "nm", 3)
show("test current", current * 1e6, "microampere")
show("current density", density, "MA/cm^2", 3)
show("voltage drop at interface", drop_mV, "mV", 3)
show("thermal voltage", thermal_mV, "mV", 3)
print("finished without a failed check")
```

Printed output:

```
via width: 10 nm
via area: 100 nm^2
interface specific resistance: 1000 ohm nm^2
bulk copper resistivity (rough): 17 ohm nm
interface resistance r_c/A: 10 ohm
equivalent bulk copper length: 58.8 nm
bulk copper, 20 nm via alone: 3.4 ohm
solved link without interface: 12.4 ohm
solved added resistance, interface: 10.06 ohm
same on 1 nm grid: 10.05 ohm
upper bound on crowding excess (higher on finer grids): 0.0626 ohm
solved added resistance, 60 nm more via: 10.2 ohm
added/(r_c/A), main interface: 1.006
weak interface specific resistance: 10 ohm nm^2
added/(r_c/A), weak interface (higher on finer grids): 1.08
copper cell edge (rough): 0.361 nm
Fermi wavenumber: 13.6 1/nm
Fermi wavenumber: 0.7199 1/bohr
ballistic specific resistance r_S: 876 ohm nm^2
modes by area formula: 1473
perimeter correction to modes: 43.3
modes counted: 1432
ballistic resistance, area formula: 8.76 ohm
ballistic resistance, counted modes: 9.01 ohm
mean free path from resistivity: 38.7 nm
r_S/rho = 4/3 mean free path: 51.6 nm
r_c/r_S: 1.14
interface transmission: 0.467
narrow/bulk conductivity, quadrature: 0.213
narrow/bulk conductivity, random flights: 0.212
narrow copper resistivity: 79.9 ohm nm
equivalent narrow copper length: 12.5 nm
liner thickness per side: 1 nm
interface resistance with liner: 15.6 ohm
barrier film thickness: 2 nm
barrier film resistivity (rough): 2000 ohm nm
barrier film resistance: 40 ohm
room temperature: 293 K
temperature of use: 373 K
temperature coefficient (rough): 0.0039 1/K
bulk copper resistivity in use: 22.3 ohm nm
equivalent bulk length in use: 44.8 nm
test current: 10 microampere
current density: 10 MA/cm^2
voltage drop at interface: 0.1 mV
thermal voltage: 25.2 mV
finished without a failed check
```
